# Hole subbands on a polar momentum grid: density errors from interpolation: test program

```python
"""Six-band hole subbands in a (001) Si inversion layer on a polar k grid.

Result under test: linear interpolation of energies with radial step h and
angular step a changes the sheet density, to leading order, by
  radial : h^2/12 * sum_n [ f(E_n(0))/(2 pi) - <f'' (dE_n/dk)^2> ]
  angular: -a^2/12 * sum_n <f'' (dE_n/dphi)^2>
where <...> = integral k dk dphi/(4 pi^2), f is the Fermi function, f'' its
second energy derivative, and n counts spin states separately.
Hole energies increase upward. Lengths are nm, energies eV. V=0 at the oxide.
L, M, N are inverse-mass parameters in units of hbar^2/(2 m0).
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import expit

# Rough silicon parameters and chosen device conditions
g1, g2, g3, split_off = 4.285, 0.339, 1.446, 0.044
eps_si, temperature = 11.7, 300.0
sheet, depletion, donors = 0.05, 0.025, 5e-4       # nm^-2, nm^-2, nm^-3
width, n_sine, n_band, k_max = 8.0, 16, 20, 5.0
kinetic = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # eV nm^2
kT = sc.k * temperature / sc.e
coulomb = sc.e / (sc.epsilon_0 * eps_si) * 1e9      # e^2/eps in eV nm
L, M, N = g1 + 4 * g2, g1 - 2 * g2, 6 * g3

# Bulk matrices, orbital X,Y,Z times spin up,down
def pair(i, j):
    m = np.zeros((3, 3))
    m[i, j] = m[j, i] = N
    return np.kron(m, np.eye(2))

six = {"xx": np.kron(np.diag([L, M, M]), np.eye(2)),
       "yy": np.kron(np.diag([M, L, M]), np.eye(2)),
       "zz": np.kron(np.diag([M, M, L]), np.eye(2)),
       "xy": pair(0, 1), "xz": pair(0, 2), "yz": pair(1, 2)}
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
l_sigma = np.zeros((6, 6), complex)
for axis in range(3):
    i, j = (axis + 1) % 3, (axis + 2) % 3
    orbital = np.zeros((3, 3), complex)
    orbital[i, j], orbital[j, i] = -1j, 1j
    l_sigma += np.kron(orbital, pauli[axis])
spin_orbit = split_off / 3 * (np.eye(6) - l_sigma)

def bulk(kx, ky, kz):
    return spin_orbit + kinetic * (
        kx*kx*six["xx"] + ky*ky*six["yy"] + kz*kz*six["zz"]
        + kx*ky*six["xy"] + kx*kz*six["xz"] + ky*kz*six["yz"])

k_test = 0.7
assert abs(np.linalg.eigvalsh(bulk(0, 0, k_test))[0]
           - kinetic * (g1 - 2*g2) * k_test**2) < 1e-12
q = k_test / np.sqrt(3)
assert abs(np.linalg.eigvalsh(bulk(q, q, q))[0]
           - kinetic * (g1 - 2*g3) * k_test**2) < 1e-12

# Sine basis; phases make half-turn times time reversal plain conjugation
z = np.linspace(0, width, 201)
dz = z[1] - z[0]
order = np.arange(1, n_sine + 1)
sines = np.sqrt(2 / width) * np.sin(np.pi * order[:, None] * z / width)
derivative = np.zeros((n_sine, n_sine))
for a in order:
    for b in order:
        if (a + b) % 2:
            derivative[a-1, b-1] = 4*a*b / (width * (a*a - b*b))
cp, cm = np.exp(-0.25j*np.pi), np.exp(0.25j*np.pi)
spin_basis = np.array([[cp, cm], [cp, -cm]]) / np.sqrt(2)
phase = np.kron(np.diag([1j, 1j, 1]), spin_basis)

def real_operator(matrix6, z_operator):
    result = np.kron(phase.conj().T @ matrix6 @ phase, z_operator)
    assert np.max(abs(result.imag)) < 1e-10
    return result.real

one_z = np.eye(n_sine)
XX, YY, XY = [kinetic * real_operator(six[s], one_z) for s in ("xx", "yy", "xy")]
XZ, YZ = [kinetic * real_operator(six[s], -1j*derivative) for s in ("xz", "yz")]
base = (real_operator(spin_orbit, one_z) + kinetic * real_operator(
    six["zz"], np.diag((np.pi*order/width)**2)))

def plane_components(k, phi):
    k, phi = np.atleast_1d(k), np.atleast_1d(phi)
    return ((k[:, None]*np.cos(phi))[..., None, None],
            (k[:, None]*np.sin(phi))[..., None, None])

def hamiltonians(potential, k, phi):
    kx, ky = plane_components(k, phi)
    v_matrix = dz * (sines * potential) @ sines.T
    return (base + np.kron(np.eye(6), v_matrix) + kx*kx*XX + ky*ky*YY
            + kx*ky*XY + kx*XZ + ky*YZ)

def energies(potential, k, phi):
    return np.linalg.eigvalsh(hamiltonians(potential, k, phi))

# A rule is: nodes, quadrature points, weights, interpolation matrix
def gauss_rule(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    points = low + (high-low)*(x+1)/2
    return points, points, w*(high-low)/2, np.eye(count)

def cell_rule(nodes, kind):
    x, w = np.polynomial.legendre.leggauss(6)
    step = np.diff(nodes)[:, None]
    points = (nodes[:-1, None] + step*(x+1)/2).ravel()
    weights = (step*w/2).ravel()
    unit = np.eye(len(nodes))
    if kind == "linear":
        matrix = np.array([np.interp(points, nodes, row) for row in unit]).T
    else:
        matrix = CubicSpline(nodes, unit, bc_type=kind)(points)
    return nodes, points, weights, matrix

def interpolate(levels, kr, pr):
    fine = np.einsum("ik,jp,kpn->ijn", kr[3], pr[3], levels, optimize=True)
    measure = 8/(4*np.pi**2) * np.outer(kr[1]*kr[2], pr[2])
    return fine, measure[..., None]

def density(levels, kr, pr, mu):
    fine, measure = interpolate(levels, kr, pr)
    return float(np.sum(measure * expit((mu-fine)/kT)))

def fermi_level(levels, kr, pr):
    fine, measure = interpolate(levels, kr, pr)
    return brentq(lambda mu: np.sum(measure*expit((mu-fine)/kT)) - sheet,
                  -1.0, 1.5, xtol=1e-11)

def profile(levels, vectors, kr, pr, mu):
    fine, measure = interpolate(levels, kr, pr)
    filled = measure * expit((mu-fine)/kT)
    node_weight = np.einsum("ik,jp,ijn->kpn", kr[3], pr[3], filled, optimize=True)
    nk, nphi, nb = levels.shape
    coeff = vectors.reshape(nk, nphi, 6, n_sine, nb)
    coeff = np.moveaxis(coeff, 3, 0).reshape(n_sine, -1)
    weight = np.broadcast_to(node_weight[:, :, None, :], (nk, nphi, 6, nb)).ravel()
    matrix = (coeff*weight) @ coeff.T
    return np.sum(sines * (matrix @ sines), axis=0)

def poisson(holes):
    passed = cumulative_trapezoid(holes, z, initial=0)
    force = coulomb * (passed[-1] - passed + depletion - donors*z)
    return cumulative_trapezoid(force, z, initial=0)

def solve_once(potential, kr, pr):
    e, v = np.linalg.eigh(hamiltonians(potential, kr[0], pr[0]))
    e, v = e[..., :n_band], v[..., :n_band]
    mu = fermi_level(e, kr, pr)
    holes = profile(e, v, kr, pr, mu)
    return e, mu, holes, poisson(holes)

def self_consistent(potential, kr, pr):
    old_v, old_r = [], []
    for cycle in range(1, 41):
        result = solve_once(potential, kr, pr)
        residual = result[3] - potential
        if np.max(abs(residual)) < 5e-5:
            return potential, result, cycle
        old_v.append(potential)
        old_r.append(residual)
        potential = potential + 0.5*residual
        if len(old_v) > 1:
            dv = np.array([old_v[-1]-x for x in old_v[-5:-1]]).T
            dr = np.array([old_r[-1]-x for x in old_r[-5:-1]]).T
            mix = np.linalg.lstsq(dr, residual, rcond=None)[0]
            potential = potential - (dv + 0.5*dr) @ mix
    raise AssertionError("self-consistency not reached")

k_all, phi_all = np.linspace(0, k_max, 41), np.linspace(0, np.pi/4, 17)
def rules(stride, cubic):
    kinds = ("not-a-knot", "clamped") if cubic else ("linear", "linear")
    return cell_rule(k_all[::stride], kinds[0]), cell_rule(phi_all[::stride], kinds[1])

guess = poisson(sheet * 4*z**2*np.exp(-2*z))
v_cc, coarse_cubic, cycles_cc = self_consistent(guess, *rules(4, True))
v_cl, coarse_linear, cycles_cl = self_consistent(v_cc, *rules(4, False))
v, fine_cubic, cycles_fc = self_consistent(v_cc, *rules(2, True))
levels_fine, mu, holes, _ = fine_cubic
mean_depth = np.trapezoid(z*holes, z)/sheet if hasattr(np, "trapezoid") \
    else np.trapz(z*holes, z)/sheet

# In-plane symmetry and an independent finite-difference solution, wider box
sample = energies(v, 1.0, np.array([0.3, 0.3+np.pi/2, -0.3]))[0]
assert np.max(abs(sample-sample[0])) < 1e-9
z_wide = dz*np.arange(1, 275)
v_wide = np.interp(z_wide, z, v)
outside = z_wide > width
v_wide[outside] = v[-1] + coulomb*(depletion*(z_wide[outside]-width)
                                   - donors*(z_wide[outside]**2-width**2)/2)
nz = len(z_wide)
kz2 = sparse.diags([-1, 2, -1], [-1, 0, 1], shape=(nz, nz))/dz**2
kz1 = -1j*sparse.diags([-1, 1], [-1, 1], shape=(nz, nz))/(2*dz)
kx, ky = np.cos(0.3), np.sin(0.3)
h_fd = (sparse.kron(sparse.eye(nz), bulk(kx, ky, 0))
        + sparse.kron(sparse.diags(v_wide), np.eye(6))
        + kinetic*sparse.kron(kz2, six["zz"])
        + kinetic*sparse.kron(kz1, kx*six["xz"]+ky*six["yz"]))
fd = np.sort(eigsh(h_fd.tocsc(), k=6, sigma=0.0, return_eigenvectors=False))
basis_error = np.max(abs(fd-sample[0, :6]))
assert basis_error < 0.003  # finite sine basis and grid

# Direct quadrature, without energy interpolation
kg, pg = gauss_rule(0, k_max, 32), gauss_rule(0, np.pi/4, 16)
e_all, vec = np.linalg.eigh(hamiltonians(v, kg[0], pg[0]))
e_ref, vec = e_all[..., :n_band], vec[..., :n_band]
p_ref = density(e_ref, kg, pg, mu)
band_tail = density(e_all, kg, pg, mu)/p_ref - 1
kg2, pg2 = gauss_rule(0, k_max, 24), gauss_rule(0, np.pi/4, 12)
p_check = density(energies(v, kg2[0], pg2[0])[..., :n_band], kg2, pg2, mu)
quad_error = abs(p_check/p_ref-1)
kt = gauss_rule(k_max, 6.5, 8)
k_tail = density(energies(v, kt[0], pg[0])[..., :n_band], kt, pg, mu)/p_ref
assert quad_error < 1e-3 and band_tail < 2e-3 and k_tail < 2e-3
mu_direct = fermi_level(e_ref, kg, pg)
assert abs(mu-mu_direct) < 0.001
direct_holes = profile(e_ref, vec, kg, pg, mu)
direct_depth = np.sum(z*direct_holes)/np.sum(direct_holes)
assert abs(direct_depth/mean_depth-1) < 0.01

# Error laws from Hellmann-Feynman first derivatives
kx, ky = plane_components(kg[0], pg[0])
hx, hy = 2*kx*XX+ky*XY+XZ, 2*ky*YY+kx*XY+YZ
k_column = kg[0][:, None, None, None]
slope_k = np.sum(vec*(((kx*hx+ky*hy)/k_column) @ vec), axis=-2)
slope_phi = np.sum(vec*((-ky*hx+kx*hy) @ vec), axis=-2)
_, measure = interpolate(e_ref, kg, pg)
f = expit((mu-e_ref)/kT)
f_second = f*(1-f)*(1-2*f)/kT**2
edge = energies(v, 0.0, 0.0)[0, 0, :n_band]
edge_sum = np.sum(expit((mu-edge)/kT))/(2*np.pi)
radial_factor = (edge_sum-np.sum(measure*f_second*slope_k**2))/12
angular_factor = -np.sum(measure*f_second*slope_phi**2)/12

# Known analytic density checks the parabolic special case
curvature, mu_par, h_par = 0.13, 0.02, 0.125
parabola = (curvature*k_all**2)[:, None, None]*np.ones((1, 16, 1))
p_par = kT*np.log1p(np.exp(mu_par/kT))/(4*np.pi*curvature)
par_error = density(parabola, cell_rule(k_all, "linear"), pg, mu_par)-p_par
par_law = -h_par**2*expit(mu_par/kT)/(24*np.pi)
assert abs(par_error/par_law-1) < 0.03

radial_e = energies(v, k_all, pg[0])[..., :n_band]
angular_e = energies(v, kg[0], phi_all)[..., :n_band]
radial_table, angular_table = [], []
for stride in (4, 2, 1):
    kn, pn = k_all[::stride], phi_all[::stride]
    rad = [density(radial_e[::stride], cell_rule(kn, kind), pg, mu)-p_ref
           for kind in ("linear", "not-a-knot")]
    ang = [density(angular_e[:, ::stride], kg, cell_rule(pn, kind), mu)-p_ref
           for kind in ("linear", "clamped")]
    radial_table.append((kn[1], rad[0], radial_factor*kn[1]**2, rad[1]))
    angular_table.append((pn[1], ang[0], angular_factor*pn[1]**2, ang[1]))
h, measured, law, _ = radial_table[-1]
assert abs(measured-law) < 0.15*edge_sum*h*h/12  # next-order terms
_, measured, law, _ = angular_table[-1]
assert abs(measured-law) < 0.15*abs(law)         # next-order terms
assert abs(radial_table[1][3]) < abs(radial_table[1][1])
assert abs(angular_table[1][3]) < abs(angular_table[1][1])
grid_linear = density(levels_fine, *rules(2, False), mu)-p_ref
grid_cubic = density(levels_fine, *rules(2, True), mu)-p_ref
r_mid, a_mid = radial_table[1][1], angular_table[1][1]
assert abs(grid_linear-r_mid-a_mid) < 0.2*(abs(r_mid)+abs(a_mid))
mu_frozen = fermi_level(levels_fine[::2, ::2], *rules(4, False))

# Size of neglected effects; these inputs are rough
barrier, oxide_mass, eps_ox, gap, mobility = 4.5, 0.4, 3.9, 1.12, 100.0
field = coulomb*(sheet+depletion)
kappa = np.sqrt(barrier*oxide_mass/kinetic)
wall_xy, wall_z = [field*oxide_mass*inverse/kappa for inverse in (M, L)]
image = coulomb/(16*np.pi*mean_depth)*(eps_si-eps_ox)/(eps_si+eps_ox)
exchange = coulomb/(4*np.pi)*2*np.sqrt(2*np.pi*sheet)/np.pi
lifetime = mobility*1e-4*sc.m_e/(M*sc.e)
broadening = sc.hbar/(lifetime*sc.e)
bending = coulomb*(depletion**2/(2*donors)+sheet*mean_depth)
tunnel_margin = gap+edge[0]-bending
large_k = np.sum((measure*f)[kg[0] > 2])/p_ref
directions = energies(v, 1.0, np.array([0, np.pi/8, np.pi/4]))[0]

print(f"Luttinger g1,g2,g3: {g1:.3f}, {g2:.3f}, {g3:.3f}")
print(f"L,M,N: {L:.3f}, {M:.3f}, {N:.3f} hbar^2/2m0")
print(f"split-off energy: {1000*split_off:.1f} meV; eps_Si: {eps_si:.1f}")
print(f"temperature: {temperature:.0f} K; kT: {1000*kT:.2f} meV")
print(f"hole sheet density: {sheet*1e14:.2e} cm^-2")
print(f"depletion density: {depletion*1e14:.2e} cm^-2")
print(f"donor density: {donors*1e21:.2e} cm^-3")
print(f"box: {width:.1f} nm; sines: {n_sine}; spin states: {n_band}")
print(f"radial cutoff: {k_max:.1f} nm^-1")
print(f"surface field: {10*field:.3f} MV/cm")
print(f"SCF cycles coarse cubic,linear,fine: {cycles_cc},{cycles_cl},{cycles_fc}")
print("first three k=0 pairs (meV):", ", ".join(f"{1000*x:.2f}" for x in edge[:6:2]))
print(f"Fermi level, fine SCF: {1000*mu:.3f} meV")
print(f"Fermi level, direct: {1000*mu_direct:.3f} meV")
print(f"lowest-edge occupation: {expit((mu-edge[0])/kT):.4f}")
print(f"mean depth SCF,direct: {mean_depth:.4f}, {direct_depth:.4f} nm")
print(f"lowest E at k=1/nm [100],[110]: {1000*directions[0,0]:.2f}, {1000*directions[2,0]:.2f} meV")
print(f"lowest spin split k=1/nm, 22.5 deg: {1000*(directions[1,1]-directions[1,0]):.3f} meV")
print(f"basis and wall difference, 6 levels: {1000*basis_error:.3f} meV")
print(f"direct density: {p_ref*1e14:.5e} cm^-2")
print(f"direct quadrature difference: {100*quad_error:.5f} %")
print(f"omitted bands,k tail: {100*band_tail:.5f}, {100*k_tail:.5f} %")
print(f"parabola error/law: {par_error/par_law:.5f}")
print("radial step; linear; law; cubic density error")
for h, lin, law, cub in radial_table:
    print(f"{h:.3f} nm^-1; {100*lin/p_ref:.4f}; {100*law/p_ref:.4f}; {100*cub/p_ref:.4f} %")
print("angular step; linear; law; cubic density error")
for a, lin, law, cub in angular_table:
    print(f"{np.degrees(a):.4f} deg; {100*lin/p_ref:.4f}; {100*law/p_ref:.4f}; {100*cub/p_ref:.4f} %")
print(f"21 x 9 linear error: {100*grid_linear/p_ref:.4f} %")
print(f"sum of separate linear errors: {100*(r_mid+a_mid)/p_ref:.4f} %")
print(f"21 x 9 cubic error: {100*grid_cubic/p_ref:.4f} %")
print(f"11 x 5 linear mu shift, frozen: {1000*(mu_frozen-mu):.3f} meV")
print(f"11 x 5 linear mu shift, SCF: {1000*(coarse_linear[1]-mu):.3f} meV")
print(f"11 x 5 cubic mu shift, SCF: {1000*(coarse_cubic[1]-mu):.3f} meV")
print(f"rough oxide barrier,mass: {barrier:.1f} eV, {oxide_mass:.1f} m0")
print(f"oxide penetration shift XY,Z (surface-field overestimate): {-1000*wall_xy:.1f}, {-1000*wall_z:.1f} meV")
print(f"image energy at mean depth: {1000*image:.1f} meV")
print(f"T=0 one-subband exchange scale (zero layer thickness): {1000*exchange:.1f} meV")
print(f"rough mobility: {mobility:.0f} cm2/Vs; mass: {1/M:.3f} m0")
print(f"collision broadening hbar/tau (overestimate from bulk mass along z): {1000*broadening:.1f} meV")
print(f"rough gap,total bending: {gap:.2f}, {bending:.3f} eV")
print(f"band-overlap margin (positive=closed): {tunnel_margin:.3f} eV")
print(f"oxide field, eps_ox={eps_ox:.1f}: {10*field*eps_si/eps_ox:.2f} MV/cm")
print(f"holes with k above 2 nm^-1 (rough, cut between Gauss nodes): {100*large_k:.2f} %")
print("checks complete")
```

Printed output:

```
Luttinger g1,g2,g3: 4.285, 0.339, 1.446
L,M,N: 5.641, 3.607, 8.676 hbar^2/2m0
split-off energy: 44.0 meV; eps_Si: 11.7
temperature: 300 K; kT: 25.85 meV
hole sheet density: 5.00e+12 cm^-2
depletion density: 2.50e+12 cm^-2
donor density: 5.00e+17 cm^-3
box: 8.0 nm; sines: 16; spin states: 20
radial cutoff: 5.0 nm^-1
surface field: 1.160 MV/cm
SCF cycles coarse cubic,linear,fine: 5,1,2
first three k=0 pairs (meV): 256.61, 272.04, 315.63
Fermi level, fine SCF: 225.864 meV
Fermi level, direct: 225.863 meV
lowest-edge occupation: 0.2334
mean depth SCF,direct: 2.0715, 2.0716 nm
lowest E at k=1/nm [100],[110]: 292.50, 278.62 meV
lowest spin split k=1/nm, 22.5 deg: 4.409 meV
basis and wall difference, 6 levels: 0.341 meV
direct density: 5.00010e+12 cm^-2
direct quadrature difference: 0.00000 %
omitted bands,k tail: 0.00000, 0.00022 %
parabola error/law: 0.99834
radial step; linear; law; cubic density error
0.500 nm^-1; -3.9700; -3.8343; -0.5468 %
0.250 nm^-1; -0.9416; -0.9586; 0.0036 %
0.125 nm^-1; -0.2383; -0.2396; 0.0000 %
angular step; linear; law; cubic density error
11.2500 deg; -2.3050; -2.9396; -0.1240 %
5.6250 deg; -0.6907; -0.7349; -0.0056 %
2.8125 deg; -0.1811; -0.1837; -0.0003 %
21 x 9 linear error: -1.6308 %
sum of separate linear errors: -1.6323 %
21 x 9 cubic error: -0.0020 %
11 x 5 linear mu shift, frozen: 1.826 meV
11 x 5 linear mu shift, SCF: 1.842 meV
11 x 5 cubic mu shift, SCF: 0.207 meV
rough oxide barrier,mass: 4.5 eV, 0.4 m0
oxide penetration shift XY,Z (surface-field overestimate): -24.3, -38.1 meV
image energy at mean depth: 7.4 meV
T=0 one-subband exchange scale (zero layer thickness): 43.9 meV
rough mobility: 100 cm2/Vs; mass: 0.277 m0
collision broadening hbar/tau (overestimate from bulk mass along z): 41.8 meV
rough gap,total bending: 1.12, 1.127 eV
band-overlap margin (positive=closed): 0.250 eV
oxide field, eps_ox=3.9: 3.48 MV/cm
holes with k above 2 nm^-1 (rough, cut between Gauss nodes): 4.08 %
checks complete
```
